# Sparse periodic system for unequal terraces with permeable, asymmetric steps: a program that tests the result

```python
"""Quasi-static Burton-Cabrera-Frank problem on a ring of N unequal terraces.

Result under test: the edge coverages solve a symmetric cyclic tridiagonal
system, and without desorption the step velocities add up to F * L.

The surface descends towards +x. Terrace n lies between steps n and n+1.
Step n has terrace n below it (in front) and terrace n-1 above it (behind).
theta    adatom coverage (density times area per atom)
D, F     diffusivity, deposition rate;  tau  lifetime before desorption
k_low    attachment coefficient of a step from its lower terrace
k_up     attachment coefficient of a step from its upper terrace
perm     permeability: direct hopping across a step without attachment
theta_eq equilibrium coverage at a step
sweep    step velocities used when moving edges sweep up adatoms (0: dropped)
"""
import numpy as np
from scipy import constants, integrate, optimize, sparse
from scipy.sparse.linalg import splu


def terrace_coefficients(width, D, F, tau):
    """Coupling g, desorption excess e and source s of each terrace."""
    if np.isinf(tau):
        return D / width, np.zeros_like(width), F * width / 2
    lam = np.sqrt(D * tau)
    g = D / (lam * np.sinh(width / lam))
    e = D / lam * np.tanh(width / (2 * lam))
    return g, e, F * tau * e


def assemble(width, k_low, k_up, perm, theta_eq, D, F, tau=np.inf, sweep=0.0):
    N = len(width)
    k_low, k_up, perm, theta_eq, sweep = (
        np.broadcast_to(np.asarray(q, float), (N,))
        for q in (k_low, k_up, perm, theta_eq, sweep))
    g, e, s = terrace_coefficients(width, D, F, tau)
    n = np.arange(N)
    nxt = (n + 1) % N
    left, right = 2 * n, 2 * n + 1
    behind = right[(n - 1) % N]
    diag_left = g + e + k_low + perm - sweep
    diag_right = g + e + (k_up + perm + sweep)[nxt]
    rows = np.concatenate([left, right, left, right, left, behind])
    cols = np.concatenate([left, right, right, left, behind, left])
    vals = np.concatenate([diag_left, diag_right, -g, -g, -perm, -perm])
    matrix = sparse.coo_matrix((vals, (rows, cols)), shape=(2 * N, 2 * N)).tocsc()
    rhs = np.empty(2 * N)
    rhs[left] = s + k_low * theta_eq
    rhs[right] = s + (k_up * theta_eq)[nxt]
    return matrix, rhs


def factorize(matrix):
    return splu(matrix, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                options=dict(SymmetricMode=True))


def solve(width, k_low, k_up, perm, theta_eq, D, F, tau=np.inf, sweep=0.0):
    """Return left and right edge coverages of terraces and step velocities."""
    matrix, rhs = assemble(width, k_low, k_up, perm, theta_eq, D, F, tau, sweep)
    u = factorize(matrix).solve(rhs)
    a, b = u[0::2], u[1::2]
    v = k_low * (a - theta_eq) + k_up * (np.roll(b, 1) - theta_eq)
    return a, b, v


def collocation(width, k_low, k_up, perm, theta_eq, D, F, tau, m=22):
    """Independent solution of the differential equation on Chebyshev nodes."""
    N, size = len(width), m + 1
    x = -np.cos(np.pi * np.arange(size) / m)
    gap = x[:, None] - x[None, :] + np.eye(size)
    bary = 1 / np.prod(gap, axis=1)
    d1 = bary[None, :] / bary[:, None] / gap
    np.fill_diagonal(d1, 0)
    np.fill_diagonal(d1, -d1.sum(axis=1))
    moments = np.zeros(size)
    moments[0] = 2
    weights = np.linalg.solve(np.polynomial.legendre.legvander(x, m).T, moments)
    M, rhs = np.zeros((N * size, N * size)), np.zeros(N * size)
    for n in range(N):
        nxt, o = (n + 1) % N, n * size
        block = slice(o, o + size)
        deriv = 2 / width[n] * d1
        operator = D * deriv @ deriv - np.eye(size) / tau
        M[o + 1:o + m, block] = operator[1:-1]
        rhs[o + 1:o + m] = -F
        M[o, block] += D * deriv[0]
        M[o, o] -= k_low[n] + perm[n]
        M[o, ((n - 1) % N) * size + m] += perm[n]
        rhs[o] = -k_low[n] * theta_eq[n]
        M[o + m, block] += -D * deriv[-1]
        M[o + m, o + m] -= k_up[nxt] + perm[nxt]
        M[o + m, nxt * size] += perm[nxt]
        rhs[o + m] = -k_up[nxt] * theta_eq[nxt]
    c = np.linalg.solve(M, rhs).reshape(N, size)
    slope = 2 / width[:, None] * (c @ d1.T)
    v = D * slope[:, 0] - D * np.roll(slope[:, -1], 1)
    loss = width / 2 * (c @ weights) / tau
    return c[:, 0], c[:, -1], v, loss


# ---- the linear system against the differential equation
rng = np.random.default_rng(7)
worst = 0.0
for N in (1, 2, 5):
    for tau in (np.inf, 4.0):
        width = rng.uniform(0.5, 4, N)
        steps = [rng.uniform(0.2, 3, N) for _ in range(3)] + [rng.uniform(0.1, 1, N)]
        a, b, v = solve(width, *steps, 1.3, 0.7, tau)
        a_ref, b_ref, v_ref, loss_ref = collocation(width, *steps, 1.3, 0.7, tau)
        worst = max(worst, np.abs(v - v_ref).max(), np.abs(a - a_ref).max(),
                    np.abs(b - b_ref).max())
        g, e, s = terrace_coefficients(width, 1.3, 0.7, tau)
        loss = 0.7 * width - 2 * s + e * (a + b)
        assert np.allclose(loss, loss_ref, atol=1e-8)
        assert abs(v_ref.sum() - 0.7 * width.sum() + loss_ref.sum()) < 1e-8
        if np.isinf(tau):
            assert abs(v.sum() - 0.7 * width.sum()) < 1e-10
        else:
            assert loss_ref.sum() > 1e-2
assert worst < 1e-8

# ---- quadratic form, solvability and sign of the inverse
N = 5
width = rng.uniform(0.5, 4, N)
kl, ku, pp = (rng.uniform(0.2, 3, N) for _ in range(3))
A = assemble(width, kl, ku, pp, 0.3, 1.3, 0.7, 4.0)[0].toarray()
u = rng.normal(size=2 * N)
a, b = u[0::2], u[1::2]
b_behind = np.roll(b, 1)
g, e, s = terrace_coefficients(width, 1.3, 0.7, 4.0)
form = np.sum(g * (a - b)**2 + e * (a**2 + b**2) + pp * (a - b_behind)**2
              + kl * a**2 + ku * b_behind**2)
assert np.allclose(A, A.T) and np.isclose(u @ A @ u, form)
assert np.linalg.inv(A).min() > 0
none = np.zeros(N)
one = np.array([1.0, 0, 0, 0, 0])
closed = assemble(width, none, none, pp, 0.3, 1.3, 0.7)[0].toarray()
single = assemble(width, one, none, pp, 0.3, 1.3, 0.7)[0].toarray()
assert abs(np.linalg.eigvalsh(closed)[0]) < 1e-12
assert np.linalg.eigvalsh(single)[0] > 1e-4

# ---- large rings: conservation and growth of the sparse factors
fill = []
for N_big in (1000, 8000):
    width = rng.uniform(0.5, 4, N_big)
    steps = [rng.uniform(0.2, 3, N_big) for _ in range(3)] + [rng.uniform(0.1, 1, N_big)]
    lu = factorize(assemble(width, *steps, 1.3, 0.7)[0])
    fill.append((lu.L.nnz + lu.U.nnz) / N_big)
    v_big = solve(width, *steps, 1.3, 0.7)[2]
    big_error = abs(v_big.sum() / (0.7 * width.sum()) - 1)
    assert big_error < 1e-10
assert abs(fill[1] / fill[0] - 1) < 0.05

# ---- worked example: rough parameters in the regime of Si(111) near 1200 K
T = 1200.0                       # K
kT = constants.k * T / constants.e
lattice = 0.543                  # nm, cubic cell of silicon
omega = np.sqrt(3) * lattice**2 / 8   # nm^2 per atom of a bilayer
height = lattice / np.sqrt(3)    # nm
D, F, theta_eq, tau = 1e7, 0.1, 0.1, 1e3
k_low, k_up, perm = 1e5, 2.5e4, 5e4
line_energy, repulsion = 0.3, 0.05    # eV/nm (also used as stiffness), eV nm
width = np.array([60.0, 140.0, 90.0, 110.0])
N, L = len(width), width.sum()
a, b, v = solve(width, k_low, k_up, perm, theta_eq, D, F)
b_behind = np.roll(b, 1)
crossing = perm * (b_behind - a)
J_low = k_low * (a - theta_eq) - crossing
J_up = k_up * (b_behind - theta_eq) + crossing
assert abs(v.sum() / (F * L) - 1) < 1e-9
g, e, s = terrace_coefficients(width, D, F, np.inf)

v_closed = solve(width, k_low, k_up, 0.0, theta_eq, D, F)[2]
v_open = solve(width, k_low, k_up, 100 * perm, theta_eq, D, F)[2]
share = (1 / k_up + width / (2 * D)) / (1 / k_low + 1 / k_up + width / D)
assert np.allclose(v_closed, F * (share * width + np.roll((1 - share) * width, 1)),
                   rtol=1e-8)
assert abs(v_open.sum() / (F * L) - 1) < 1e-8
v_equal = solve(np.full(N, L / N), k_low, k_up, perm, theta_eq, D, F)[2]
assert np.allclose(v_equal, F * L / N, rtol=1e-8)


# ---- neglected effect: moving steps sweep up adatoms
def solve_swept(width):
    speed = solve(width, k_low, k_up, perm, theta_eq, D, F)[2]
    for _ in range(60):
        a, b, new = solve(width, k_low, k_up, perm, theta_eq, D, F, sweep=speed)
        change, speed = np.abs(new - speed).max(), new
    assert change < 1e-7
    return a, b, speed


def moving_steps(width, cells, dt, t_end=0.02):
    """Time-dependent diffusion on terraces whose edges really move."""
    width, N, size = width.copy(), len(width), cells + 2
    c, speed = np.full((N, size), theta_eq), np.zeros(N)
    j = np.arange(1, cells)
    for _ in range(int(round(t_end / dt))):
        M, rhs = np.zeros((N * size, N * size)), np.zeros(N * size)
        new_width = width + dt * (np.roll(speed, -1) - speed)
        for n in range(N):
            nxt, o = (n + 1) % N, n * size
            h, h_old = new_width[n] / cells, width[n] / cells
            face = np.linspace(speed[n], speed[nxt], cells + 1)
            Q = np.zeros((cells + 1, size))
            Q[j, j] = -D / h + face[j] / 2
            Q[j, j + 1] = D / h + face[j] / 2
            Q[0, :2] = -2 * D / h + face[0], 2 * D / h
            Q[-1, -2:] = -2 * D / h, 2 * D / h + face[-1]
            block, inner = slice(o, o + size), slice(o + 1, o + size - 1)
            M[inner, block] = -(Q[1:] - Q[:-1])
            M[inner, inner] += h / dt * np.eye(cells)
            rhs[inner] = F * h + h_old * c[n, 1:-1] / dt
            last = o + size - 1
            M[o, block] = Q[0]
            M[o, o] -= k_low + perm
            M[o, ((n - 1) % N) * size + size - 1] += perm
            rhs[o] = -k_low * theta_eq
            M[last, block] = -Q[-1]
            M[last, last] -= k_up + perm
            M[last, nxt * size] += perm
            rhs[last] = -k_up * theta_eq
        c = np.linalg.solve(M, rhs).reshape(N, size)
        width = new_width
        speed = (k_low * (c[:, 0] - theta_eq)
                 + k_up * (np.roll(c[:, -1], 1) - theta_eq))
    return width, speed


a_sw, b_sw, v_swept = solve_swept(width)
balance = np.sum(v_swept * (1 - a_sw + np.roll(b_sw, 1)))
assert abs(balance / (F * L) - 1) < 1e-8
coarse = moving_steps(width, 15, 2e-4)[1]
width_end, v_moving = moving_steps(width, 30, 1e-4)
mesh_shift = np.abs(coarse - v_moving).max()
static_gap = np.abs(v_moving - solve(width_end, k_low, k_up, perm, theta_eq, D, F)[2]).max()
swept_gap = np.abs(v_moving - solve_swept(width_end)[2]).max()
assert swept_gap < 0.1 * static_gap and mesh_shift < 0.1 * static_gap

# ---- neglected effect: desorption
v_desorb = solve(width, k_low, k_up, perm, theta_eq, D, F, tau)[2]

# ---- neglected effect: elastic repulsion between steps
behind_width = np.roll(width, 1)
mu = omega * 2 * repulsion * (1 / width**3 - 1 / behind_width**3)
for n in range(N):
    energies = []
    for shift in (0.01, -0.01):
        w = width.copy()
        w[n] -= shift
        w[n - 1] += shift
        energies.append(np.sum(repulsion / w**2))
    assert np.isclose(mu[n], omega * (energies[0] - energies[1]) / 0.02, rtol=1e-4)
v_elastic = solve(width, k_low, k_up, perm, theta_eq * np.exp(mu / kT), D, F)[2]

# ---- neglected effect: island nucleation
frac = np.linspace(0, 1, 401)[:, None]
profile = a + (b - a) * frac + F * width**2 * frac * (1 - frac) / (2 * D)
theta_max = profile.max()
drive = kT * np.log(theta_max / theta_eq)
r_crit = omega * line_energy / drive
barrier = optimize.minimize_scalar(
    lambda r: -(2 * np.pi * r * line_energy - np.pi * r**2 * drive / omega),
    bounds=(0, 5 * r_crit), method="bounded")
assert np.isclose(barrier.x, r_crit, rtol=1e-4)
assert 2 * r_crit > width.max()

# ---- neglected effect: thermal wandering, sized for a surface at rest
# One step between straight neighbours, held only by the elastic repulsion.
# The spring constant is taken at the given widths, although the repulsion
# balances only midway between the neighbours, so the amplitudes are rough.
# During growth the velocities restore a displaced step much faster than the
# repulsion does, so these amplitudes do not describe the growing surface.
kappa = 6 * repulsion * (1 / width**4 + 1 / behind_width**4)
wander = np.sqrt(kT / (2 * np.sqrt(line_energy * kappa)))
q0 = np.sqrt(kappa[0] / line_energy)
modes = integrate.quad(lambda y: 1 / (1 + y**2), -np.inf, np.inf)[0]
assert np.isclose(wander[0]**2, kT * q0 / kappa[0] * modes / (2 * np.pi))
dv_wander = np.zeros(N)
for n in range(N):
    for sign in (1, -1):
        w = width.copy()
        w[n] -= sign * wander[n]
        w[n - 1] += sign * wander[n]
        assert w.min() > 0
        moved = solve(w, k_low, k_up, perm, theta_eq, D, F)[2][n]
        dv_wander[n] = max(dv_wander[n], abs(moved - v[n]))


def row(values, digits=4):
    return "  ".join(f"{q:.{digits}f}" for q in values)


print(f"temperature {T:.0f} K, kT = {kT:.4f} eV")
print(f"D = {D:.1e} nm^2/s, F = {F} BL/s, theta_eq = {theta_eq} BL")
print(f"k_low = {k_low:.2e}, k_up = {k_up:.2e}, perm = {perm:.2e} nm/s")
print(f"D/k_low, D/k_up, D/perm = {D/k_low:.0f}, {D/k_up:.0f}, {D/perm:.0f} nm")
print(f"area per atom {omega:.4f} nm^2, step height {height:.4f} nm")
print(f"mean width {L/N:.0f} nm, miscut {np.degrees(np.arctan(height*N/L)):.3f} deg")
print("terraces 0..3:")
print("width (nm):", row(width, 0))
print("g = D/width (nm/s):", row(g, 1))
print("source F*width/2 (nm/s):", row(s, 2))
print("diagonal, left edge (nm/s):", row(g + k_low + perm, 1))
print("diagonal, right edge (nm/s):", row(g + k_up + perm, 1))
print("left theta-theta_eq (1e-4 BL):", row((a - theta_eq) * 1e4))
print("right theta-theta_eq (1e-4 BL):", row((b - theta_eq) * 1e4))
print("steps 0..3:")
print("flux from lower terrace (nm/s):", row(J_low))
print("flux from upper terrace (nm/s):", row(J_up))
print("downhill crossing flux (nm/s):", row(crossing))
print("velocity (nm/s):", row(v))
print("velocity, perm = 0 (nm/s):", row(v_closed))
print("velocity, 100*perm (nm/s):", row(v_open))
print(f"sum of velocities {v.sum():.6f} nm/s, F*L = {F*L:.6f} nm/s")
print(f"growth rate {height*v.sum()/L:.5f} nm/s = {60*height*v.sum()/L:.3f} nm/min")
print("checks:")
print(f"largest gap to collocation (test units): {worst:.0e}")
print(f"relative sum error, {N_big} terraces: {big_error:.0e}")
print(f"factor entries per terrace, N=1000, 8000: {fill[0]:.2f}, {fill[1]:.2f}")
print("neglected effects:")
print("velocity with sweeping (nm/s):", row(v_swept))
print(f"largest change by sweeping: {np.abs(v_swept-v).max():.4f} nm/s")
print(f"sum with sweeping: {v_swept.sum():.5f} nm/s")
print(f"moving-step run minus quasi-static: {static_gap:.4f} nm/s")
print(f"moving-step run minus swept solution: {swept_gap:.5f} nm/s")
print(f"mesh and time-step shift of that run: {mesh_shift:.5f} nm/s")
print(f"tau = {tau:.0f} s, diffusion length {np.sqrt(D*tau)/1000:.0f} um")
print(f"sum with desorption: {v_desorb.sum():.4f} nm/s")
print(f"line energy and stiffness {line_energy} eV/nm, repulsion {repulsion} eV nm")
print(f"largest change by repulsion: {np.abs(v_elastic-v).max():.5f} nm/s")
print(f"largest supersaturation: {theta_max/theta_eq-1:.3e}")
print(f"critical island radius: {r_crit:.0f} nm")
print("rms wandering at rest, repulsion only (nm):", row(wander, 1))
print("velocity change if a step is shifted by that rms (nm/s):", row(dv_wander, 3))
print("all assertions hold")
```

It prints:

```
temperature 1200 K, kT = 0.1034 eV
D = 1.0e+07 nm^2/s, F = 0.1 BL/s, theta_eq = 0.1 BL
k_low = 1.00e+05, k_up = 2.50e+04, perm = 5.00e+04 nm/s
D/k_low, D/k_up, D/perm = 100, 400, 200 nm
area per atom 0.0638 nm^2, step height 0.3135 nm
mean width 100 nm, miscut 0.180 deg
terraces 0..3:
width (nm): 60  140  90  110
g = D/width (nm/s): 166666.7  71428.6  111111.1  90909.1
source F*width/2 (nm/s): 3.00  7.00  4.50  5.50
diagonal, left edge (nm/s): 316666.7  221428.6  261111.1  240909.1
diagonal, right edge (nm/s): 241666.7  146428.6  186111.1  165909.1
left theta-theta_eq (1e-4 BL): 0.6331  0.8590  0.7874  0.7772
right theta-theta_eq (1e-4 BL): 0.7385  1.1659  0.9207  0.9482
steps 0..3:
flux from lower terrace (nm/s): 4.7562  9.1924  5.9810  7.0544
flux from upper terrace (nm/s): 3.9456  1.2438  4.8076  3.0190
downhill crossing flux (nm/s): 1.5752  -0.6024  1.8928  0.7174
velocity (nm/s): 8.7018  10.4362  10.7886  10.0735
velocity, perm = 0 (nm/s): 7.4022  11.6741  10.5069  10.4168
velocity, 100*perm (nm/s): 9.4593  9.8763  10.6090  10.0555
sum of velocities 40.000000 nm/s, F*L = 40.000000 nm/s
growth rate 0.03135 nm/s = 1.881 nm/min
checks:
largest gap to collocation (test units): 3e-13
relative sum error, 8000 terraces: 1e-16
factor entries per terrace, N=1000, 8000: 11.99, 11.99
neglected effects:
velocity with sweeping (nm/s): 8.5875  10.5262  10.7502  10.1356
largest change by sweeping: 0.1142 nm/s
sum with sweeping: 39.99954 nm/s
moving-step run minus quasi-static: 0.1141 nm/s
moving-step run minus swept solution: 0.00018 nm/s
mesh and time-step shift of that run: 0.00001 nm/s
tau = 1000 s, diffusion length 100 um
sum with desorption: 39.9600 nm/s
line energy and stiffness 0.3 eV/nm, repulsion 0.05 eV nm
largest change by repulsion: 0.00199 nm/s
largest supersaturation: 1.281e-03
critical island radius: 145 nm
rms wandering at rest, repulsion only (nm): 24.4  24.7  35.9  34.1
velocity change if a step is shifted by that rms (nm/s): 0.389  0.267  0.528  0.491
all assertions hold
```
